# Separating Fermi Arcs from Projected Bulk States by Lopez-Sancho Decimation: a program that tests the result

```python
"""
Result under test: Lopez-Sancho decimation of a semi-infinite Weyl semimetal
separates Fermi arcs (surface poles where the bulk spectral function vanishes)
from projected bulk states.
Model, momenta in units of 1/a, layers stacked along y:
  H = e0 + v sin(kx) sx + v sin(ky) sy + (M - m cos(ky)) sz
  M = m (2 + cos k0 - cos kx - cos kz),  e0 = g (cos kz - cos k0)
Arc on the top surface: E = e0 + v sin(kx), present only for |M| < m,
with top-layer weight Z = 4 v (m^2 - M^2) / (m (m + v)^2).
A_s, A_b: traced spectral functions of the surface layer and of a bulk layer.
eta: imaginary part of the energy.  All energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

a_nm = 0.34
v, m, g = 0.60, 0.50, 0.20
k0 = np.pi / 3
fermi = 0.050
eta0 = 0.002
tol = 1e-12
pole_cut = 0.05
bulk_cut = 0.5 / (np.pi * v)

one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
T = -0.5 * m * sz - 0.5j * v * sy      # couples layer j to layer j+1


def mass(kx, kz):
    return m * (2 + np.cos(k0) - np.cos(kx) - np.cos(kz))


def shift(kz):
    return g * (np.cos(kz) - np.cos(k0))


def layer(kx, kz):
    kx, kz = np.broadcast_arrays(np.asarray(kx, float), np.asarray(kz, float))
    return (shift(kz)[..., None, None] * one
            + v * np.sin(kx)[..., None, None] * sx
            + mass(kx, kz)[..., None, None] * sz)


def decimate(kx, kz, energy, eta, steps=None, hop=T):
    """Return surface G, bulk G, number of steps, last left-going coupling."""
    h0 = layer(kx, kz)
    w = (energy + 1j * eta) * one
    e_surf, e_bulk = h0.copy(), h0.copy()
    alpha = np.broadcast_to(hop, h0.shape)
    beta = np.broadcast_to(hop.conj().T, h0.shape)
    count = 0
    while True:
        if steps is not None and count == steps:
            break
        if steps is None and max(abs(alpha).max(), abs(beta).max()) < tol:
            break
        assert count < 60, "decimation did not converge"
        prop = np.linalg.inv(w - e_bulk)
        ag, bg = alpha @ prop, beta @ prop
        down = ag @ beta
        e_surf = e_surf + down
        e_bulk = e_bulk + down + bg @ alpha
        alpha, beta = ag @ alpha, bg @ beta
        count += 1
    return np.linalg.inv(w - e_surf), np.linalg.inv(w - e_bulk), count, beta


def spectral(green):
    return -np.trace(green, axis1=-2, axis2=-1).imag / np.pi


def spectra(kx, kz, energy, eta):
    gs, gb, _, _ = decimate(kx, kz, energy, eta)
    return spectral(gs), spectral(gb)


def slab(kx, kz, layers):
    up = np.eye(layers, k=1)
    return (np.kron(np.eye(layers), layer(kx, kz)) + np.kron(up, T)
            + np.kron(up.T, T.conj().T))


def edge(kx, kz):
    return np.sqrt((v * np.sin(kx))**2 + (abs(mass(kx, kz)) - m)**2)


def weight(kx, kz):
    return 4 * v * (m**2 - mass(kx, kz)**2) / (m * (m + v)**2)


def arc_kx(kz, energy=fermi):
    return np.arcsin((energy - shift(kz)) / v)


# Truncated decimation against dense finite slabs
kx_b, kz_b = 0.05, k0
n_cut = 6
gs, gb, _, _ = decimate(kx_b, kz_b, fermi, eta0, steps=n_cut)
w0 = fermi + 1j * eta0
size = 2**n_cut
dense = np.linalg.inv(w0 * np.eye(2 * size) - slab(kx_b, kz_b, size))
err_surface = abs(gs - dense[:2, :2]).max()
long = 2 * size - 1
dense = np.linalg.inv(w0 * np.eye(2 * long) - slab(kx_b, kz_b, long))
mid = 2 * (size - 1)
err_centre = abs(gb - dense[mid:mid + 2, mid:mid + 2]).max()
assert err_surface < 1e-8 and err_centre < 1e-8

# Converged functions: ky sum for the bulk, Dyson equation for the surface
gs, gb, n_used, _ = decimate(kx_b, kz_b, fermi, eta0)
ky = 2 * np.pi * np.arange(16384) / 16384
phase = np.exp(1j * ky)[:, None, None]
h_k = layer(kx_b, kz_b) + T * phase + T.conj().T / phase
err_bulk = abs(gb - np.linalg.inv(w0 * one - h_k).mean(axis=0)).max()
dyson = np.linalg.inv(w0 * one - layer(kx_b, kz_b) - T @ gs @ T.conj().T)
err_dyson = abs(gs - dyson).max()
assert err_bulk < 1e-8 and err_dyson < 1e-8

# Decay of the couplings against modes of the layer equation
t_inv = np.linalg.inv(T)
companion = np.block([[np.zeros((2, 2)), one],
                      [-t_inv @ T.conj().T,
                       -t_inv @ (layer(kx_b, kz_b) - w0 * one)]])
moduli = abs(np.linalg.eigvals(companion))
decay = -np.log(moduli[moduli < 1].max())
b1 = decimate(kx_b, kz_b, fermi, eta0, steps=11)[3]
b2 = decimate(kx_b, kz_b, fermi, eta0, steps=12)[3]
decay_num = np.log(np.linalg.norm(b1) / np.linalg.norm(b2)) / 2**11
assert abs(decay_num / decay - 1) < 0.01
n_pred = int(np.ceil(np.log2(np.log(1 / tol) / decay)))
assert abs(n_used - n_pred) <= 1

# Bulk edge against diagonalization over ky
rng = np.random.default_rng(4)
ky = np.linspace(0, np.pi, 401)
phase = np.exp(1j * ky)[:, None, None]
for px, pz in rng.uniform(-np.pi, np.pi, (20, 2)):
    bands = np.linalg.eigvalsh(layer(px, pz) + T * phase + T.conj().T / phase)
    assert abs((bands[:, 1] - shift(pz)).min() - edge(px, pz)) < 1e-10

# Pole weights, opposite surface, and absence of a pole for M > m
tiny = 1e-5
for pz in (0.0, 0.3, 0.6, 0.9):
    px = arc_kx(pz)
    z_num = np.pi * tiny * spectra(px, pz, fermi, tiny)[0]
    assert abs(z_num / weight(px, pz) - 1) < 2e-3
other = decimate(0.1, 0.0, shift(0.0) - v * np.sin(0.1), tiny,
                 hop=T.conj().T)[0]
assert abs(np.pi * tiny * spectral(other) / weight(0.1, 0.0) - 1) < 2e-3
assert mass(0.1, 1.6) > m
no_pole = spectra(0.1, 1.6, shift(1.6) + v * np.sin(0.1), tiny)[0]
assert np.pi * tiny * no_pole < 1e-3

# Dependence on broadening at three kinds of surface momentum
samples = {"gap": (0.1, 0.0), "arc": (float(arc_kx(0.0)), 0.0),
           "bulk": (kx_b, kz_b)}
wide = {key: spectra(*q, fermi, eta0) for key, q in samples.items()}
fine = {key: spectra(*q, fermi, eta0 / 2) for key, q in samples.items()}
expected = {"gap": (0.5, 0.5), "arc": (2.0, 0.5), "bulk": (1.0, 1.0)}
for key in samples:
    for i in range(2):
        assert abs(fine[key][i] / wide[key][i] / expected[key][i] - 1) < 0.1

# Classified map, compared with analytic edge and arc
kx_line = np.linspace(-0.3, 0.3, 121)
kz_line = np.linspace(-1.4, 1.4, 113)
KX, KZ = np.meshgrid(kx_line, kz_line)
a_s, a_b = spectra(KX, KZ, fermi, eta0)
is_bulk = a_b > bulk_cut
is_arc = ~is_bulk & (np.pi * eta0 * a_s > pole_cut)
depth = abs(fermi - shift(KZ)) - edge(KX, KZ)
true_bulk = depth >= 0
assert np.all(is_bulk[true_bulk])
extra = is_bulk & ~true_bulk
margin = (-depth[extra]).max() if extra.any() else 0.0
assert margin < 4 * eta0
deep_min = a_b[depth > 4 * eta0].min()
assert deep_min > 0.98 / (np.pi * v)
arc_offset = abs(fermi - shift(KZ) - v * np.sin(KX))[is_arc].max()
assert arc_offset < 4.5 * eta0
assert np.all(abs(mass(KX, KZ)[is_arc]) < m)
assert np.all(is_arc[abs(kz_line) <= 0.95].any(axis=1))
false_positive = true_bulk & (a_s > a_b)
ratio_max = (a_s / a_b)[true_bulk].max()
assert false_positive.sum() > 0
zone = np.linspace(-np.pi, np.pi, 401)
ZX, ZZ = np.meshgrid(zone, zone)
pocket = abs(fermi - shift(ZZ)) >= edge(ZX, ZZ)
assert abs(ZX[pocket]).max() < 0.3 and abs(ZZ[pocket]).max() < 1.4

# Arc trace from maxima of A_s outside the bulk mask
scan = np.linspace(-0.3, 0.3, 1201)
trace = []
for pz in (0.0, 0.3, 0.6, 0.9):
    s_line, b_line = spectra(scan, pz, fermi, eta0)
    found = scan[np.argmax(np.where(b_line < bulk_cut, s_line, 0))]
    assert abs(found - arc_kx(pz)) < 6e-4
    trace.append((pz, found, arc_kx(pz), weight(arc_kx(pz), pz)))

# Arc end and its resolution
kz_end = brentq(lambda q: mass(arc_kx(q), q) - m, 0.5, 1.3)
kx_end = arc_kx(kz_end)


def seen_end(eta):
    return brentq(lambda q: spectra(arc_kx(q), q, fermi, eta)[1] - bulk_cut,
                  0.3, kz_end, xtol=1e-11)


small = 1e-5
miss1, miss2 = kz_end - seen_end(small), kz_end - seen_end(small / 8)
miss_ratio = miss1 / miss2
assert abs(miss_ratio - 2) < 0.1
q = seen_end(small / 8)
mu = m - mass(arc_kx(q), q)
s_end = v * np.sin(arc_kx(q))
mu_pred = brentq(lambda x: x**3 - 2 * small / 8 * (s_end**2 + x**2), 1e-6, 0.1)
assert abs(mu / mu_pred - 1) < 0.03
end1, end2 = seen_end(eta0), seen_end(eta0 / 8)
end_extrap = 2 * end2 - end1
assert abs(end_extrap - kz_end) < 0.5 * abs(end2 - kz_end)

# Sizes of effects left out of the ideal model
kT = const.k * 300 / const.e
thermal = 4 * kT * np.arccosh(np.sqrt(2))
path_nm = 10.0
eta_dis = v * a_nm / (2 * path_nm)
end_dis = seen_end(eta_dis)
U = 0.10
scan_u = np.linspace(-0.4, 0.4, 1601)
gs_u = decimate(scan_u, 0.0, fermi, eta0)[0]
gs_u = np.linalg.inv(np.linalg.inv(gs_u) - U * one)
kx_u = scan_u[np.argmax(spectral(gs_u))]
film = 15
split = [2 * abs(np.linalg.eigvalsh(slab(0.0, pz, film)) - shift(pz)).min()
         for pz in (0.0, 0.9)]
speed = const.e * a_nm * 1e-9 / const.hbar

print(f"layer spacing a = {a_nm:.2f} nm; v = {v:.2f}, m = {m:.2f}, g = {g:.2f} eV")
print(f"k0 = {k0:.4f} /a; E_F = {1e3*fermi:.0f} meV; eta = {1e3*eta0:.1f} meV")
print(f"node speeds without tilt: x,y {v*speed:.3e} m/s; z {m*np.sin(k0)*speed:.3e} m/s")
print(f"slab test, {size} layers, surface error = {err_surface:.1e} 1/eV")
print(f"slab test, {long} layers, centre error = {err_centre:.1e} 1/eV")
print(f"ky-sum error = {err_bulk:.1e} 1/eV; Dyson error = {err_dyson:.1e} 1/eV")
print(f"mode decay per layer = {decay:.5f}; from couplings = {decay_num:.5f}")
print(f"coupling tolerance = {tol:.0e} eV; steps used = {n_used}, predicted = {n_pred}")
print(f"bulk threshold = {bulk_cut:.4f} 1/eV; pole-weight threshold = {pole_cut:.2f}")
print("samples: kx a, kz a; A_s, A_b at eta; A_s, A_b at eta/2 (1/eV)")
for key, (px, pz) in samples.items():
    print(f"  {key:4s} {px:8.4f} {pz:7.4f}; {wide[key][0]:.4f} {wide[key][1]:.4f};"
          f" {fine[key][0]:.4f} {fine[key][1]:.4f}")
print(f"map: {KX.size} points; bulk {is_bulk.sum()}, arc {is_arc.sum()},"
      f" gap {(~is_bulk & ~is_arc).sum()}")
print(f"analytic bulk points = {true_bulk.sum()}; extra bulk labels = {extra.sum()}")
print(f"largest distance of an extra label from the edge = {1e3*margin:.2f} meV")
print(f"smallest A_b deep in bulk = {deep_min:.4f}; bound = {1/(np.pi*v):.4f} 1/eV")
print(f"largest energy offset of an arc label = {1e3*arc_offset:.2f} meV")
print(f"bulk points with A_s > A_b = {false_positive.sum()}; largest A_s/A_b = {ratio_max:.3f}")
print("arc trace: kz a, kx a found, kx a analytic, weight Z")
for row in trace:
    print("  {:.2f} {:9.4f} {:9.4f} {:8.4f}".format(*row))
print(f"exact arc end: kx a = {kx_end:.5f}, kz a = {kz_end:.5f}")
print(f"exact arc end: kx = {kx_end/a_nm:.4f} 1/nm, kz = {kz_end/a_nm:.4f} 1/nm")
print(f"seen end kz a: {end1:.5f} at {1e3*eta0:.2f} meV, {end2:.5f} at {1e3*eta0/8:.2f} meV")
print(f"extrapolated end kz a = {end_extrap:.5f}; error = {end_extrap-kz_end:.2e}")
print(f"end-error ratio for eta / 8, from eta = {small:.0e} eV: {miss_ratio:.4f}")
print(f"end gap parameter mu: found {1e3*mu:.4f} meV, predicted {1e3*mu_pred:.4f} meV")
print(f"300 K: kT = {1e3*kT:.2f} meV; thermal full width = {1e3*thermal:.1f} meV")
print(f"mean free path {path_nm:.0f} nm: eta = {1e3*eta_dis:.1f} meV, seen end kz a = {end_dis:.4f}")
print(f"top-layer potential {U:.2f} eV: kx a at kz = 0 moves {arc_kx(0.0):.4f} to {kx_u:.4f}")
print(f"film {film} layers = {film*a_nm:.1f} nm, surface splitting at kx = 0:")
print(f"  {1e3*split[0]:.3f} meV at kz a = 0; {1e3*split[1]:.2f} meV at kz a = 0.9")
print("success")
```

Output:

```
layer spacing a = 0.34 nm; v = 0.60, m = 0.50, g = 0.20 eV
k0 = 1.0472 /a; E_F = 50 meV; eta = 2.0 meV
node speeds without tilt: x,y 3.099e+05 m/s; z 2.237e+05 m/s
slab test, 64 layers, surface error = 1.9e-14 1/eV
slab test, 127 layers, centre error = 1.4e-14 1/eV
ky-sum error = 7.9e-15 1/eV; Dyson error = 2.0e-15 1/eV
mode decay per layer = 0.00417; from couplings = 0.00417
coupling tolerance = 1e-12 eV; steps used = 13, predicted = 13
bulk threshold = 0.2653 1/eV; pole-weight threshold = 0.05
samples: kx a, kz a; A_s, A_b at eta; A_s, A_b at eta/2 (1/eV)
  gap    0.1000  0.0000; 0.0420 0.0059; 0.0210 0.0029
  arc   -0.0834  0.0000; 117.8319 0.0059; 235.6591 0.0030
  bulk   0.0500  1.0472; 1.2584 0.6624; 1.2618 0.6633
map: 13673 points; bulk 714, arc 325, gap 12634
analytic bulk points = 610; extra bulk labels = 104
largest distance of an extra label from the edge = 5.08 meV
smallest A_b deep in bulk = 0.5314; bound = 0.5305 1/eV
largest energy offset of an arc label = 7.16 meV
bulk points with A_s > A_b = 184; largest A_s/A_b = 3.674
arc trace: kz a, kx a found, kx a analytic, weight Z
  0.00   -0.0835   -0.0834   0.7403
  0.30   -0.0685   -0.0685   0.6950
  0.60   -0.0250   -0.0251   0.5399
  0.90    0.0430    0.0428   0.2249
exact arc end: kx a = 0.08230, kz a = 1.04328
exact arc end: kx = 0.2421 1/nm, kz = 3.0685 1/nm
seen end kz a: 0.99802 at 2.00 meV, 1.02016 at 0.25 meV
extrapolated end kz a = 1.04229; error = -9.90e-04
end-error ratio for eta / 8, from eta = 1e-05 eV: 1.9856
end gap parameter mu: found 1.8090 meV, predicted 1.8088 meV
300 K: kT = 25.85 meV; thermal full width = 91.1 meV
mean free path 10 nm: eta = 10.2 meV, seen end kz a = 0.9625
top-layer potential 0.10 eV: kx a at kz = 0 moves -0.0834 to -0.2090
film 15 layers = 5.1 nm, surface splitting at kx = 0:
  0.348 meV at kz a = 0; 50.95 meV at kz a = 0.9
success
```
